# Second oxidation of a patterned silicon wafer: oxide gain and silicon step: a numerical check

```python
"""
Result under test: a window of bare silicon and a neighbouring region under
an old oxide x0 are oxidized together.  When the window has grown w, the
neighbour has gained
    d = -(x0 + A/2) + sqrt((x0 + A/2)**2 + w**2 + A*w),
and the initially level silicon has acquired a step f*(w - d).
A, B : Deal-Grove constants (nm, nm^2/min);  f : silicon consumed per oxide
grown;  D, k, h : oxidant diffusivity, reaction and surface-transfer speeds.
Lengths are in nm and times in min.  Material parameters are rough values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

A = 226.0
x0 = 500.0
w = 300.0
B = 4800.0                  # rough, steam near 1000 C
oxide_density = 2.2         # g/cm^3, rough
solubility = 0.03           # oxidant molecules per nm^3, rough

# Atom densities per nm^3
lattice_nm = constants.value("lattice parameter of silicon") * 1e9
n_si = 8 / lattice_nm**3
n_ox = oxide_density * constants.N_A / 60.08 * 1e-21
f = n_ox / n_si
oxidant_per_volume = 2 * n_ox       # two water molecules per SiO2
loading = solubility / oxidant_per_volume
D = B / (2 * loading)


def growth_rate(x, a_value, h_over_k, pressure=1.0):
    """Solve surface transfer, diffusion and reaction for the growth rate."""
    k = 2 * D * (1 + 1 / h_over_k) / a_value
    h = h_over_k * k
    cells = 4
    matrix = np.zeros((cells + 2, cells + 2))
    source = np.zeros(cells + 2)
    # Unknowns: flux, then concentrations from outer surface to silicon
    matrix[0, 0], matrix[0, 1], source[0] = 1.0, h, h * pressure
    for i in range(cells):
        matrix[i + 1, 0] = -x / (cells * D)
        matrix[i + 1, i + 1] = 1.0
        matrix[i + 1, i + 2] = -1.0
    matrix[-1, 0], matrix[-1, -1] = 1.0, -k
    return loading * np.linalg.solve(matrix, source)[0]


def grow(a_value=A, h_over_k=20.0, pressure=lambda t: 1.0, window_start=0.0):
    """Grow both regions together until the window oxide reaches w."""
    def rates(t, x):
        p = pressure(t)
        return [growth_rate(x[0], a_value, h_over_k, p),
                growth_rate(x[1], a_value, h_over_k, p)]

    def window_done(t, x):
        return x[0] - w
    window_done.terminal = True
    run = solve_ivp(rates, (0, 1e6), [window_start, x0], method="DOP853",
                    events=window_done, rtol=1e-10, atol=1e-9)
    assert run.status == 1
    return run.t_events[0][0], run.y_events[0][0][1]


def added_formula(a_value):
    half = x0 + a_value / 2
    return -half + np.sqrt(half**2 + w**2 + a_value * w)


# Rate law against the numerical solution of the flux equations
for ratio in (0.5, 20.0):
    for x in (0.0, 80.0, 617.0):
        assert np.isclose(growth_rate(x, A, ratio), B / (A + 2 * x),
                          rtol=1e-9)

# Closed form against joint time integration
d = added_formula(A)
duration, field_oxide = grow()
assert abs(field_oxide - x0 - d) < 1e-4
increase = w**2 + A * w
assert abs(duration - increase / B) < 1e-4

# A pressure ramp changes the duration but not the final thicknesses
ramp_time, ramp_oxide = grow(pressure=lambda t: 0.5 + t / 40)
assert abs(ramp_oxide - x0 - d) < 1e-4
assert abs(ramp_time - duration) > 1.0

# Limits and sensitivity, from time integration
small_a_limit = np.sqrt(x0**2 + w**2) - x0
assert abs(grow(a_value=1.0)[1] - x0 - small_a_limit) < 0.5
assert abs(grow(a_value=1e6)[1] - x0 - w) < 0.5
slope = (w - d) / (A + 2 * x0 + 2 * d)
slope_numeric = (grow(a_value=A + 5)[1] - grow(a_value=A - 5)[1]) / 10
assert abs(slope_numeric / slope - 1) < 1e-3


def silicon_height(oxide_present, oxide_etched):
    """Height left of a 2000 nm silicon column, by counting atoms."""
    atoms_at_start = n_si * 2000.0
    return (atoms_at_start - n_ox * (oxide_present + oxide_etched)) / n_si


# Step over the full history, including the oxide etched from the window
field_level = silicon_height(field_oxide, 0.0)
window_level = silicon_height(w, x0)
step = f * (w - d)
assert abs(field_level - window_level - step) < 1e-4
top_step = x0 + d - w + step
assert abs(field_level + field_oxide - window_level - w - top_step) < 1e-4
masked_step = field_level - silicon_height(w, 0.0)
assert masked_step < 0
assert abs(d - 117) < 1 and abs(step - 80) < 2

# Neglected: orientation, oxide density and native oxide
A_100 = 1.7 * A
d_100 = grow(a_value=A_100)[1] - x0
assert abs(d_100 - added_formula(A_100)) < 1e-4
step_100 = f * (w - d_100)
dense_step = step * 2.27 / oxide_density
native = 1.5
d_native = grow(window_start=native)[1] - x0
native_step = f * (w - native - d_native)

# Neglected: oxidant stored in the film (diffusion-limited moving boundary)
from scipy.special import erf
root = brentq(lambda q: np.sqrt(np.pi) * q * np.exp(q*q) * erf(q) - loading,
              1e-6, 1.0, xtol=1e-15)
storage_error = 1 - root**2 / (loading / 2)
assert abs(storage_error / (loading / 3) - 1) < 0.01

# Neglected: lateral diffusion; slowest mode in a flat slab, fast transfer
ratio_slab = 2 * field_oxide / A
z = brentq(lambda q: q * np.cos(q) + ratio_slab * np.sin(q),
           np.pi / 2, np.pi)
decay_length = field_oxide / z
cells = 400
dy = field_oxide / cells
diagonal = np.full(cells, 2 / dy**2)
diagonal[-1] += 4 / (A * dy)
off_diagonal = np.full(cells - 1, -1 / dy**2)
off_diagonal[-1] *= np.sqrt(2)
lowest = eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                          select="i", select_range=(0, 0))[0]
assert abs(decay_length * np.sqrt(lowest) - 1) < 1e-3

# Neglected: elastic mismatch on cooling, all inputs rough
young, poisson, expansion_gap, cooling = 70.0, 0.17, 3.0e-6, 980.0
mismatch = expansion_gap * cooling
stress = young / (1 - poisson) * mismatch
swelling = 2 * poisson / (1 - poisson) * mismatch * field_oxide

print(f"Deal-Grove A: {A:.0f} nm")
print(f"old oxide x0: {x0:.0f} nm; window growth w: {w:.0f} nm")
print(f"rough B: {B:.0f} nm^2/min")
print(f"w^2 + A w: {increase:.0f} nm^2")
print(f"x0^2 + A x0: {x0**2 + A*x0:.0f} nm^2")
print(f"sum for neighbour: {x0**2 + A*x0 + increase:.0f} nm^2")
print(f"x0 + A/2: {x0 + A/2:.0f} nm")
print(f"square root in solution: {x0 + A/2 + d:.2f} nm")
print(f"added oxide, formula: {d:.2f} nm")
print(f"added oxide, time integration: {field_oxide - x0:.2f} nm")
print(f"final neighbour oxide: {field_oxide:.2f} nm = "
      f"{field_oxide/1000:.4f} micrometres")
print(f"duration at constant pressure: {duration:.1f} min")
print(f"duration with pressure ramp: {ramp_time:.1f} min")
print(f"added oxide with pressure ramp: {ramp_oxide - x0:.2f} nm")
for name, x in (("window start", 0), ("window end", w),
                ("neighbour start", x0), ("neighbour end", field_oxide)):
    print(f"growth rate, {name}: {growth_rate(x, A, 20):.2f} nm/min")
print(f"added oxide, small-A limit: {small_a_limit:.1f} nm")
print(f"added oxide, large-A limit: {w:.0f} nm")
print(f"sensitivity dd/dA: {slope:.3f} nm per nm")
print(f"silicon atom density: {n_si:.2f} per nm^3")
print(f"rough oxide density: {oxide_density:.1f} g/cm^3")
print(f"SiO2 unit density: {n_ox:.2f} per nm^3")
print(f"silicon consumed per oxide grown f: {f:.4f} (no unit)")
print(f"silicon consumed in window: {f*w:.1f} nm")
print(f"silicon consumed under neighbour: {f*d:.1f} nm")
print(f"silicon step: {step:.1f} nm = {step/1000:.4f} micrometres")
print(f"oxide top-surface step: {top_step:.1f} nm")
print(f"masked history, neighbour minus window: {masked_step:.1f} nm")
print(f"(100) rough A: {A_100:.0f} nm")
print(f"(100) added oxide: {d_100:.1f} nm; step: {step_100:.1f} nm")
print(f"step if oxide density is 2.27 g/cm^3: {dense_step:.1f} nm")
print(f"native oxide assumed: {native:.1f} nm")
print(f"with native oxide, added: {d_native:.2f} nm; "
      f"step: {native_step:.2f} nm")
print(f"rough oxidant solubility: {solubility:.2f} per nm^3")
print(f"solubility / oxidant per oxide volume: {loading:.2e} (no unit)")
print(f"storage error in parabolic constant: {100*storage_error:.3f} %")
print(f"lateral decay length: {decay_length:.0f} nm")
print(f"lateral decay factor over 1000 nm: "
      f"{np.exp(-1000/decay_length):.4f} (no unit)")
print(f"rough Young modulus: {young:.0f} GPa; "
      f"Poisson ratio: {poisson:.2f}")
print(f"rough expansion gap: {expansion_gap:.1e} per K; "
      f"cooling: {cooling:.0f} K")
print(f"mismatch strain: {100*mismatch:.2f} %")
print(f"compressive film stress after cooling: {stress:.2f} GPa")
print(f"elastic thickness change, neighbour: {swelling:.2f} nm")
print("PASS")
```

Output:

```
Deal-Grove A: 226 nm
old oxide x0: 500 nm; window growth w: 300 nm
rough B: 4800 nm^2/min
w^2 + A w: 157800 nm^2
x0^2 + A x0: 363000 nm^2
sum for neighbour: 520800 nm^2
x0 + A/2: 613 nm
square root in solution: 730.46 nm
added oxide, formula: 117.46 nm
added oxide, time integration: 117.46 nm
final neighbour oxide: 617.46 nm = 0.6175 micrometres
duration at constant pressure: 32.9 min
duration with pressure ramp: 35.0 min
added oxide with pressure ramp: 117.46 nm
growth rate, window start: 21.24 nm/min
growth rate, window end: 5.81 nm/min
growth rate, neighbour start: 3.92 nm/min
growth rate, neighbour end: 3.29 nm/min
added oxide, small-A limit: 83.1 nm
added oxide, large-A limit: 300 nm
sensitivity dd/dA: 0.125 nm per nm
silicon atom density: 49.94 per nm^3
rough oxide density: 2.2 g/cm^3
SiO2 unit density: 22.05 per nm^3
silicon consumed per oxide grown f: 0.4416 (no unit)
silicon consumed in window: 132.5 nm
silicon consumed under neighbour: 51.9 nm
silicon step: 80.6 nm = 0.0806 micrometres
oxide top-surface step: 398.1 nm
masked history, neighbour minus window: -140.2 nm
(100) rough A: 384 nm
(100) added oxide: 135.1 nm; step: 72.8 nm
step if oxide density is 2.27 g/cm^3: 83.2 nm
native oxide assumed: 1.5 nm
with native oxide, added: 117.22 nm; step: 80.05 nm
rough oxidant solubility: 0.03 per nm^3
solubility / oxidant per oxide volume: 6.80e-04 (no unit)
storage error in parabolic constant: 0.023 %
lateral decay length: 230 nm
lateral decay factor over 1000 nm: 0.0129 (no unit)
rough Young modulus: 70 GPa; Poisson ratio: 0.17
rough expansion gap: 3.0e-06 per K; cooling: 980 K
mismatch strain: 0.29 %
compressive film stress after cooling: 0.25 GPa
elastic thickness change, neighbour: 0.74 nm
PASS
```
